# Cross-polarization contact time and bias in T2 and T3 populations: verification in Python

```python
"""
Cross-polarization (CP) from protons to 29Si in a methyl organosilicate network.
T2 = CH3Si(OSi)2(OH) and T3 = CH3Si(OSi)3 are silicon sites, not relaxation times.

Result under test, for one site with transfer time t_is and proton
rotating-frame relaxation time t1rho (k = 1/t_is, r = 1/t1rho):
    g(t)  = k [exp(-r t) - exp(-k t)] / (k - r)
    t_max = ln(k/r) / (k - r)
With a common t1rho, the site that transfers faster is over-reported at every
contact time up to the later maximum, and is correct at one later time only.
Closed forms are compared with matrix exponentials of the rate equations.
All times are in ms; signals are per fully polarized silicon.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq, least_squares, minimize_scalar


def closed_signal(t, t_is, t1rho):
    """Closed-form CP signal of one site, including the equal-rate limit."""
    k, r = 1.0 / t_is, 1.0 / t1rho
    a = k - r
    if abs(a) < 1e-12:
        return k * t * np.exp(-r * t)
    return k * np.exp(-r * t) * (-np.expm1(-a * t)) / a


def closed_maximum(t_is, t1rho):
    """Closed-form contact time of maximum signal."""
    k, r = 1.0 / t_is, 1.0 / t1rho
    return t_is if abs(k - r) < 1e-12 else np.log(k / r) / (k - r)


def network_signals(times, fractions, t_is, t1rho, heat_ratio=0.0,
                    t1rho_si=np.inf):
    """Signals from the rate equations: one proton pool, several Si sites.
    heat_ratio = heat capacity of all 29Si over that of all protons."""
    f = np.asarray(fractions, float)
    k = 1.0 / np.asarray(t_is, float)
    n = len(f)
    m = np.zeros((n + 1, n + 1))
    eps = heat_ratio * f
    m[0, 0] = -1.0 / t1rho - np.sum(eps * k)
    m[0, 1:] = eps * k
    m[1:, 0] = k
    m[1:, 1:] = np.diag(-k - 1.0 / t1rho_si)
    return np.array([f * expm(m * t)[1:, 0] for t in np.atleast_1d(times)])


def rate_signal(t, t_is, t1rho):
    """One site, infinite proton pool, from the rate equations."""
    return network_signals(t, [1.0], [t_is], t1rho)[0, 0]


def apparent_fraction(s2, s3):
    return s2 / (s2 + s3)


# ---------------- example parameters ----------------
f2, f3 = 0.30, 0.70
tis2, tis3, t1rho = 1.0, 2.5, 15.0
t1rho_short = 6.0          # T2 protons in the unequal-relaxation case
si_abundance = 0.047       # natural 29Si abundance
t1rho_si = 500.0           # rough 29Si rotating-frame relaxation time
temperature, proton_mhz = 300.0, 400.0

# ---------------- single-site kinetics and maximum ----------------
for a, b in [(tis2, t1rho), (tis3, t1rho), (4.0, 4.0), (9.0, 3.0)]:
    for t in (0.2, 1.0, 5.0, 20.0):
        assert abs(rate_signal(t, a, b) - closed_signal(t, a, b)) < 1e-10
    found = minimize_scalar(lambda t: -rate_signal(t, a, b),
                            bounds=(0.01, 40.0), method="bounded",
                            options={"xatol": 1e-8})
    tm = closed_maximum(a, b)
    assert abs(found.x - tm) < 1e-4
    # at the maximum the silicon curve meets the proton curve
    assert abs(rate_signal(tm, a, b) - np.exp(-tm / b)) < 1e-10
    lam = a / b
    if lam != 1.0:
        assert abs(-found.fun - lam ** (lam / (1 - lam))) < 1e-9
    h = 0.02
    curvature = (rate_signal(tm + h, a, b) - 2 * rate_signal(tm, a, b)
                 + rate_signal(tm - h, a, b)) / h**2
    assert abs(curvature * a * b / rate_signal(tm, a, b) + 1) < 1e-3

tmax2, tmax3 = closed_maximum(tis2, t1rho), closed_maximum(tis3, t1rho)


# ---------------- bias of the T2/T3 ratio ----------------
def bias(t, a2=tis2, a3=tis3, r2=t1rho, r3=t1rho):
    return rate_signal(t, a2, r2) / rate_signal(t, a3, r3)


late_limit = (1 - tis3 / t1rho) / (1 - tis2 / t1rho)
assert abs(bias(1e-4) - tis3 / tis2) < 1e-3
assert abs(bias(60.0) - late_limit) < 1e-6

# general ordering for a common proton relaxation time, random kinetics
rng = np.random.default_rng(7)
for _ in range(40):
    fast = rng.uniform(0.3, 6.0)
    slow = fast * rng.uniform(1.2, 4.0)
    relax = rng.uniform(2.0, 40.0)
    later_max = closed_maximum(slow, relax)
    grid = np.linspace(0.02, 12.0, 25) * later_max
    curve = np.array([bias(t, fast, slow, relax, relax) for t in grid])
    assert np.all(np.diff(curve) < 1e-8)
    assert bias(later_max, fast, slow, relax, relax) > 1
    assert curve[-1] < 1

t_cross = brentq(lambda t: np.log(bias(t)), 0.1, 60.0)
assert t_cross > tmax3 > tmax2


def total_signal(t):
    return network_signals(t, [f2, f3], [tis2, tis3], t1rho).sum()


best = minimize_scalar(lambda t: -total_signal(t), bounds=(0.1, 30.0),
                       method="bounded", options={"xatol": 1e-8})
t_total, s_total = best.x, -best.fun
assert tmax2 < t_total < tmax3 and bias(t_total) > 1


def seen(t, frac=f2, a2=tis2, r2=t1rho):
    """Apparent T2 fraction from one contact time."""
    return apparent_fraction(frac * rate_signal(t, a2, r2),
                             (1 - frac) * rate_signal(t, tis3, t1rho))


t_low = brentq(lambda t: total_signal(t) - 0.95 * s_total, 0.1, t_total)
t_high = brentq(lambda t: total_signal(t) - 0.95 * s_total, t_total, 60.0)
assert seen(t_low) > seen(t_total) > seen(t_high)

# unequal proton relaxation: the ordering of crossing and maxima can fail
t_cross_unequal = brentq(lambda t: np.log(bias(t, r2=t1rho_short)), 0.05, 30.0)
assert t_cross_unequal < tmax3
assert seen(30.0, r2=t1rho_short) < seen(10.0, r2=t1rho_short) < f2

# ---------------- two networks, one spectrum ----------------
t_single, tis2_twin = 2.0, 2.0
odds = (f2 / f3) * closed_signal(t_single, tis2, t1rho) \
    / closed_signal(t_single, tis2_twin, t1rho)
f2_twin = odds / (1 + odds)
assert abs(seen(t_single) - seen(t_single, f2_twin, tis2_twin)) < 1e-9
assert abs(f2_twin - f2) > 0.03
assert abs(seen(10.0) - seen(10.0, f2_twin, tis2_twin)) > 0.03

# exchanged times and a rescaled amplitude give the same single-site curve
for a in (tis2, tis3):
    for t in (0.5, 3.0, 12.0):
        assert abs(rate_signal(t, a, t1rho)
                   - (t1rho / a) * rate_signal(t, t1rho, a)) < 1e-10
false2, false3 = f2 * t1rho / tis2, f3 * t1rho / tis3
f2_exchanged = apparent_fraction(false2, false3)


# ---------------- contact-time series with shared t1rho ----------------
def fitted_fraction(times, data):
    def residual(logs):
        a2, a3, x2, x3, xr = np.exp(logs)
        return np.concatenate([a2 * closed_signal(times, x2, xr) - data[:, 0],
                               a3 * closed_signal(times, x3, xr) - data[:, 1]])
    fit = least_squares(residual, np.log([0.5, 0.5, 0.8, 2.0, 10.0]),
                        xtol=1e-13, ftol=1e-13, gtol=1e-13)
    a2, a3 = np.exp(fit.x[:2])
    return apparent_fraction(a2, a3)


series = np.geomspace(0.1, 30.0, 14)
ideal = network_signals(series, [f2, f3], [tis2, tis3], t1rho)
fit_ideal = fitted_fraction(series, ideal)
assert abs(fit_ideal - f2) < 1e-5

# ---------------- neglected effects ----------------
# heat capacity from thermal energies of 3 protons and 1 silicon spin
w_h, w_si, beta = 1.0, 0.8, 1e-3
states = np.array(list(itertools.product([0.5, -0.5], repeat=4)))
e_h, e_si = w_h * states[:, :3].sum(axis=1), w_si * states[:, 3]
weights = np.exp(-beta * (e_h + e_si))
energy_ratio = np.sum(weights * e_si) / np.sum(weights * e_h)
assert abs(energy_ratio - (w_si / w_h) ** 2 / 3) < 1e-5

protons_per_si = 4 * f2 + 3 * f3
heat_ratio = si_abundance / protons_per_si
no_loss = network_signals(300.0, [f2, f3], [tis2, tis3], np.inf, heat_ratio)
assert abs(no_loss.sum() - 1 / (1 + heat_ratio)) < 1e-9

heat_only = network_signals(t_total, [f2, f3], [tis2, tis3], t1rho,
                            heat_ratio)[0]
si_only = network_signals(t_total, [f2, f3], [tis2, tis3], t1rho,
                          0.0, t1rho_si)[0]
shift_heat = apparent_fraction(*heat_only) - seen(t_total)
shift_si = apparent_fraction(*si_only) - seen(t_total)
full = network_signals(series, [f2, f3], [tis2, tis3], t1rho,
                       heat_ratio, t1rho_si)
fit_full = fitted_fraction(series, full)
assert abs(fit_full - f2) < 0.01


def spread_signals(times):
    """Each site split into halves with 0.5 and 1.5 times its transfer time."""
    s = network_signals(times, [f2 / 2, f2 / 2, f3 / 2, f3 / 2],
                        [0.5 * tis2, 1.5 * tis2, 0.5 * tis3, 1.5 * tis3], t1rho)
    return np.column_stack([s[:, 0] + s[:, 1], s[:, 2] + s[:, 3]])


shift_spread = apparent_fraction(*spread_signals(t_total)[0]) - seen(t_total)
fit_spread = fitted_fraction(series, spread_signals(series))
assert abs(fit_spread - f2) < abs(seen(1.0) - f2)
polar = constants.h * proton_mhz * 1e6 / (constants.k * temperature)
assert max(abs(shift_heat), abs(shift_si)) < 0.01 and polar < 1e-3

# ---------------- printed results ----------------
print(f"true T2 fraction: {f2:.2f}; T3 fraction: {f3:.2f}")
print(f"transfer time T2: {tis2:.1f} ms; T3: {tis3:.1f} ms")
print(f"common proton T1rho: {t1rho:.1f} ms")
print(f"true degree of condensation: {1 - f2 / 3:.3f}")
print(f"contact time of maximum, T2: {tmax2:.3f} ms")
print(f"contact time of maximum, T3: {tmax3:.3f} ms")
print(f"maximum signal per Si, T2: {closed_signal(tmax2, tis2, t1rho):.4f}")
print(f"maximum signal per Si, T3: {closed_signal(tmax3, tis3, t1rho):.4f}")
print(f"contact time of maximum total signal: {t_total:.3f} ms")
print(f"maximum total signal: {s_total:.4f}")
print(f"unbiased contact time: {t_cross:.3f} ms")
print(f"bias limit, short contact: {tis3 / tis2:.3f}")
print(f"bias limit, long contact: {late_limit:.4f}")
print("contact ms | g2 | g3 | bias | apparent f2 | condensation")
for t in (0.5, 1.0, 2.0, tmax2, t_total, tmax3, t_cross, 10.0, 30.0):
    print(f"{t:7.3f} | {rate_signal(t, tis2, t1rho):.4f} | "
          f"{rate_signal(t, tis3, t1rho):.4f} | {bias(t):.4f} | "
          f"{seen(t):.4f} | {1 - seen(t) / 3:.4f}")
print(f"95% total-signal window: {t_low:.3f} to {t_high:.3f} ms")
print(f"apparent f2 at window ends: {seen(t_low):.4f}, {seen(t_high):.4f}")
print(f"unequal case, T1rho of T2 protons: {t1rho_short:.1f} ms")
print(f"unequal case, unbiased contact time: {t_cross_unequal:.3f} ms")
for t in (1.0, tmax3, 10.0, 30.0):
    print(f"unequal case, apparent f2 at {t:.3f} ms: "
          f"{seen(t, r2=t1rho_short):.4f}")
print(f"twin network: T2 transfer time {tis2_twin:.1f} ms, f2 {f2_twin:.4f}")
print(f"apparent f2 at {t_single:.1f} ms, original and twin: "
      f"{seen(t_single):.4f}, {seen(t_single, f2_twin, tis2_twin):.4f}")
print(f"apparent f2 at 10.0 ms, original and twin: "
      f"{seen(10.0):.4f}, {seen(10.0, f2_twin, tis2_twin):.4f}")
print(f"exchanged-time amplitudes T2, T3: {false2:.2f}, {false3:.2f}")
print(f"f2 from exchanged-time amplitudes: {f2_exchanged:.4f}")
print(f"series: {len(series)} contacts, {series[0]:.1f} to {series[-1]:.1f} ms")
print(f"f2 from series fit, ideal data: {fit_ideal:.4f}")
print(f"protons per Si: {protons_per_si:.2f}; "
      f"29Si abundance: {si_abundance:.3f}")
print(f"29Si/proton heat-capacity ratio: {heat_ratio:.4f}")
print(f"assumed 29Si T1rho: {t1rho_si:.0f} ms")
print(f"f2 shift at total maximum, heat capacity: {shift_heat:+.5f}")
print(f"f2 shift at total maximum, 29Si relaxation: {shift_si:+.5f}")
print(f"f2 shift at total maximum, 50% spread: {shift_spread:+.5f}")
print(f"f2 from series fit, heat + 29Si relaxation: {fit_full:.4f}")
print(f"f2 from series fit, 50% spread: {fit_spread:.4f}")
print(f"h nu/(k T) at {proton_mhz:.0f} MHz, {temperature:.0f} K: {polar:.2e}")
print("all tests passed")
```

Printed output:

```
true T2 fraction: 0.30; T3 fraction: 0.70
transfer time T2: 1.0 ms; T3: 2.5 ms
common proton T1rho: 15.0 ms
true degree of condensation: 0.900
contact time of maximum, T2: 2.901 ms
contact time of maximum, T3: 5.375 ms
maximum signal per Si, T2: 0.8241
maximum signal per Si, T3: 0.6988
contact time of maximum total signal: 4.582 ms
maximum total signal: 0.7181
unbiased contact time: 6.651 ms
bias limit, short contact: 2.500
bias limit, long contact: 0.8929
contact ms | g2 | g3 | bias | apparent f2 | condensation
  0.500 | 0.3864 | 0.1782 | 2.1688 | 0.4817 | 0.8394
  1.000 | 0.6082 | 0.3182 | 1.9111 | 0.4503 | 0.8499
  2.000 | 0.7927 | 0.5110 | 1.5512 | 0.3993 | 0.8669
  2.901 | 0.8241 | 0.6130 | 1.3444 | 0.3656 | 0.8781
  4.582 | 0.7785 | 0.6922 | 1.1247 | 0.3252 | 0.8916
  5.375 | 0.7438 | 0.6988 | 1.0643 | 0.3133 | 0.8956
  6.651 | 0.6863 | 0.6863 | 1.0000 | 0.3000 | 0.9000
 10.000 | 0.5500 | 0.5941 | 0.9258 | 0.2841 | 0.9053
 30.000 | 0.1450 | 0.1624 | 0.8929 | 0.2768 | 0.9077
95% total-signal window: 3.005 to 6.809 ms
apparent f2 at window ends: 0.3623, 0.2987
unequal case, T1rho of T2 protons: 6.0 ms
unequal case, unbiased contact time: 3.342 ms
unequal case, apparent f2 at 1.000 ms: 0.4361
unequal case, apparent f2 at 5.375 ms: 0.2290
unequal case, apparent f2 at 10.000 ms: 0.1405
unequal case, apparent f2 at 30.000 ms: 0.0209
twin network: T2 transfer time 2.0 ms, f2 0.3672
apparent f2 at 2.0 ms, original and twin: 0.3993, 0.3993
apparent f2 at 10.0 ms, original and twin: 0.2841, 0.3635
exchanged-time amplitudes T2, T3: 4.50, 4.20
f2 from exchanged-time amplitudes: 0.5172
series: 14 contacts, 0.1 to 30.0 ms
f2 from series fit, ideal data: 0.3000
protons per Si: 3.30; 29Si abundance: 0.047
29Si/proton heat-capacity ratio: 0.0142
assumed 29Si T1rho: 500 ms
f2 shift at total maximum, heat capacity: -0.00024
f2 shift at total maximum, 29Si relaxation: +0.00032
f2 shift at total maximum, 50% spread: -0.00102
f2 from series fit, heat + 29Si relaxation: 0.3010
f2 from series fit, 50% spread: 0.3061
h nu/(k T) at 400 MHz, 300 K: 6.40e-05
all tests passed
```
